# Electron mobility limited by neutral donors: Erginsoy scattering

**Problem.** A semiconductor has one parabolic, isotropic conduction band with mass \(m=0.3\,m_e\) and dielectric constant \(\varepsilon_r=9\). It contains \(N=10^{18}\ \mathrm{cm^{-3}}\) shallow donors that have kept their electrons. What mobility do these neutral donors allow at 50 K, and how far can the answer be trusted?

## A tempting solution

A neutral donor is a large hydrogen atom. Its electron moves in the potential \(-e^2/(4\pi\varepsilon r)\), with \(\varepsilon=\varepsilon_r\varepsilon_0\), so the Bohr radius and binding energy are

\[
a=\frac{4\pi\varepsilon\hbar^2}{me^2}=1.5875\ \mathrm{nm},\qquad
R=\frac{\hbar^2}{2ma^2}=50.39\ \mathrm{meV}.
\]

Since the atom carries no net charge, it seems that a conduction electron is deflected only if it hits the atom. The cross-section would then be \(\pi a^2=7.92\ \mathrm{nm^2}\). With \(N=10^{-3}\ \mathrm{nm^{-3}}\), the mean free path is \(1/(N\pi a^2)=126\) nm. At 50 K, where \(k_BT=4.31\) meV, the thermal speed is \(v=\sqrt{3k_BT/m}=8.7\times10^4\) m/s. Hence \(\tau=1.45\) ps and

\[
\mu=\frac{e\tau}{m}\approx 8500\ \mathrm{cm^2/Vs}.
\]

## Where it fails

The donor radius is right; the geometric cross-section is not. An electron of energy \(E=\hbar^2k^2/2m\) has

\[
\kappa\equiv ka=\sqrt{E/R},
\]

which is 0.358 at \(E=\tfrac32k_BT\). Its wavelength \(2\pi a/\kappa\) is about 28 nm, far larger than the atom. Such a wave cannot be aimed at the atom or past it. Its scattering is set by phase shifts, and the s-wave alone may have a cross-section up to \(4\pi/k^2\), here \(98a^2\) instead of \(3.1a^2\).

Erginsoy's formula for this regime is

\[
\sigma=\frac{20a}{k}.
\]

At \(\kappa=0.358\) it gives \(56a^2\), about 18 times the geometric value. The factor 20 is a fit to electron-hydrogen scattering, so its origin and range need examination.

## Where the factor 20 comes from

Measure lengths in \(a\) and energies in \(2R\). The problem is then that of an electron meeting a hydrogen atom, with one-electron operator \(h=-\tfrac12\nabla^2-1/r\) and ground state \(h\varphi=-\tfrac12\varphi\). The two electrons are identical, so take

\[
\Psi=F(1)\varphi(2)\pm F(2)\varphi(1),
\]

with \(+\) for the spin singlet and \(-\) for the triplet. This is the static-exchange approximation: the atom stays in its ground state, and its polarization and further correlation are left out.

The Hamiltonian is \(h_1+h_2+1/r_{12}\), and the total energy is \(-\tfrac12+\tfrac12\kappa^2\). Multiply the Schrödinger equation by \(\varphi(2)\) and integrate over electron 2.

- In the first term \(h_2\) gives \(-\tfrac12\), which cancels the \(-\tfrac12\) in the total energy. What remains is \([-\tfrac12\nabla^2-1/r+J(r)-\tfrac12\kappa^2]F\), where \(J\) is the repulsion from the bound charge.
- In the second term \(h_1\) acts on \(\varphi(1)\), and \(h_2\) can be moved onto \(\varphi(2)\) because it is Hermitian. Each gives \(-\tfrac12\). Subtracting the total energy leaves \(-1+\tfrac12-\tfrac12\kappa^2=-\tfrac12-\tfrac12\kappa^2\).

The bound charge has radial density \(4r^2e^{-2r}\). Charge inside \(r\) acts as if at the centre, and charge in an outer shell contributes the inverse of its radius:

\[
\begin{aligned}
J(r)&=\frac1r\int_0^r4s^2e^{-2s}ds+\int_r^\infty4s\,e^{-2s}ds\\
&=\frac{1-(1+2r+2r^2)e^{-2r}}r+(1+2r)e^{-2r}\\
&=\frac1r-\left(1+\frac1r\right)e^{-2r}.
\end{aligned}
\]

The nuclear attraction cancels the \(1/r\), and the equation for \(F\) is

\[
\left[-\tfrac12\nabla^2-\left(1+\tfrac1r\right)e^{-2r}-\tfrac12\kappa^2\right]F(\mathbf r)
\pm\varphi(\mathbf r)\int\varphi(\mathbf r')\left[\frac1{|\mathbf r-\mathbf r'|}-\frac12-\frac{\kappa^2}2\right]F(\mathbf r')\,d^3r'=0 .
\]

Far from the atom the radial s-wave is proportional to \(\sin(kr+\delta_0)\), and its cross-section is \(4\pi\sin^2\delta_0/k^2\). With unpolarized spins, one of the four spin states is the singlet (phase \(\delta_s\)) and three are triplets (phase \(\delta_t\)). Thus

\[
\sigma_0=\frac{\pi}{k^2}\left(\sin^2\delta_s+3\sin^2\delta_t\right).
\]

Momentum loss weights each deflection by \(1-\cos\theta\). With s and p waves the amplitude is \(f=(A+3B\cos\theta)/k\), where \(A=e^{i\delta_0}\sin\delta_0\) and \(B=e^{i\delta_1}\sin\delta_1\). Over all directions \(\cos^2\theta\) averages to \(1/3\) and odd powers vanish, so

\[
\begin{aligned}
\int(1-\cos\theta)|f|^2d\Omega
&=\frac{4\pi}{k^2}\left[|A|^2-2\,\mathrm{Re}(A^*B)+3|B|^2\right]\\
&=\frac{4\pi}{k^2}\left[|A-B|^2+2|B|^2\right]\\
&=\frac{4\pi}{k^2}\left[\sin^2(\delta_0-\delta_1)+2\sin^2\delta_1\right].
\end{aligned}
\]

The last line uses \(A=(e^{2i\delta_0}-1)/2i\), and likewise for \(B\), so that \(|A-B|=|e^{2i\delta_0}-e^{2i\delta_1}|/2\). This transport cross-section is also averaged with weights 1/4 and 3/4. Numerical solution with s and p waves gives the table below. Adding d and f waves lowers the last two transport entries to 22.9 and 14.8 and leaves the others unchanged.

| \(ka\) | \(k\sigma/a\), s-wave | \(k\sigma/a\), transport |
|---|---|---|
| 0.05 | 11.9 | 11.9 |
| 0.20 | 23.7 | 24.3 |
| 0.30 | 22.9 | 24.7 |
| 0.50 | 19.2 | 23.0 |
| 0.80 | 13.2 | 15.2 |

At the calculated points from \(\kappa=0.2\) to 0.5, the s-wave \(\sigma\) varies by a factor 3.1, but \(k\sigma\) only by 1.24. The two ends explain why a flat region exists. As \(k\to0\), \(\sigma\) tends to a constant, so \(k\sigma\) starts from zero. At larger \(k\) the s-wave product cannot exceed \(4\pi/\kappa\), which falls. Between them lies a maximum, and near it \(\sigma\propto1/k\) is a fair description. Erginsoy's 20 is a round value for this region; it fails for very slow electrons and for \(\kappa\) near 1. Excitation of the donor to its second level also becomes possible at \(\kappa^2=3/4\).

## The right solution

Assume that the donors scatter independently. The collision rate is

\[
\frac1\tau=Nv\sigma=N\,\frac{\hbar k}{m}\,\frac{20a}{k}=\frac{20\hbar aN}{m}.
\]

The wave number cancels: faster electrons meet more donors per second, but each donor looks smaller to them.

To obtain the mobility, let a field \(\mathcal E\) along \(x\) act on electrons of charge \(-e\) with Boltzmann distribution \(f_0\). In the steady state the field term balances relaxation:

\[
-\frac{e\mathcal E}{\hbar}\frac{\partial f_0}{\partial k_x}=-\frac{\delta f}{\tau}
\quad\Rightarrow\quad
\delta f=e\mathcal E\tau v_x\frac{\partial f_0}{\partial E}=-\frac{e\mathcal E\tau v_x}{k_BT}f_0 .
\]

The mean velocity is therefore \(-e\mathcal E\,\overline{v_x^2\tau}/k_BT\), where the bar is an average over \(f_0\). By isotropy \(\overline{v_x^2\tau}=\overline{v^2\tau}/3\), and

\[
\mu=\frac{e\,\overline{v^2\tau}}{3k_BT}.
\]

For constant \(\tau\), equipartition gives \(\overline{v^2}=3k_BT/m\), so

\[
\mu=\frac{e\tau}{m}=\frac{e}{20\hbar aN}=\frac{m e^3}{80\pi\varepsilon\hbar^3N}.
\]

Inserting the numbers in SI units,

\[
\mu=\frac{1.6022\times10^{-19}}{20\,(1.0546\times10^{-34})(1.5875\times10^{-9})(10^{24})}
=0.0479\ \mathrm{m^2/Vs}.
\]

**The mobility is about 480 cm²/Vs** (478.5 before rounding), with \(\tau=81.6\) fs. The formula contains no temperature. With \(\langle\cdot\rangle\) denoting an average weighted by \(v^2f_0\), the Hall factor \(\langle\tau^2\rangle/\langle\tau\rangle^2\) is 1.

The mobility rises with mass, although \(\mu=e\tau/m\) suggests the opposite. A heavier electron makes a smaller donor, \(a\propto\varepsilon/m\), so \(\tau\propto m/a\propto m^2/\varepsilon\). One power of \(m\) survives in \(\mu\).

Replacing the constant 20 by the static-exchange transport coefficient gives 397 cm²/Vs at 20 K and 420 cm²/Vs at 50 K, which are 17% and 12% below Erginsoy's value (d and f waves would add about 2 cm²/Vs at 50 K). This calculation treats every collision as elastic and lacks polarization and correlation, so the difference indicates the sensitivity to the scattering model; it is not an error bound.

## How far the answer can be trusted

**Independent collisions.** At \(E=\tfrac32k_BT\) and 50 K the mean free path is \(l=v\tau=7.1\) nm. Since \(\hbar kv=2E\),

\[
kl=\frac{2E\tau}{\hbar}=\frac{3k_BT}{\hbar/\tau}=\frac{3(4.31)}{8.06}=1.6 .
\]

Semiclassical transport needs \(kl\gg1\). Here the collision broadening \(\hbar/\tau=8.06\) meV even exceeds \(k_BT\). The result is thus a model estimate at the edge of the theory. At the same temperature, a tenfold lower donor density would give \(kl=16\) and a formula mobility near 4800 cm²/Vs. The assumption of independent collisions is then much safer, though other scattering takes a larger share.

**Charged centres.** Let \(N_A\) be the density of acceptors, all filled. If no donor binds a second electron, neutrality requires \(n+N_A\) ionized donors, where \(n\) is the free-electron density. A neutral donor has two spin states, so the ionized donor density is \((N/2)e^{(E_d-E_F)/k_BT}\), with \(E_d\) the donor level and \(E_F\) the Fermi level. Multiplying by \(n=N_ce^{(E_F-E_c)/k_BT}\), where \(E_c\) is the band edge and \(N_c\) its effective density of states, and using \(E_c-E_d=R\), gives

\[
n(n+N_A)=\frac{NN_c}{2}e^{-R/k_BT}.
\]

Without acceptors, this gives \(n=1.1\times10^{15}\ \mathrm{cm^{-3}}\) at 50 K. That is only a rough value. Like the ion H\(^-\), an isolated donor can hold a second electron, bound by about \(0.055R\). The ratio of such negative donors to free electrons would be \((N/2N_c)e^{0.055R/k_BT}\approx3.4\), which roughly halves \(n\). They are left out below. Without acceptors this matters, since they raise the charged centres from \(1.1\times10^{15}\) to about \(4\times10^{15}\ \mathrm{cm^{-3}}\); with the acceptors considered next, they are few beside the other charged centres. With \(N_A=10^{16}\ \mathrm{cm^{-3}}\) and \(N\) held fixed, there are \(n+2N_A\approx2\times10^{16}\ \mathrm{cm^{-3}}\) charged centres.

For a Coulomb potential screened by free electrons with inverse length \(q_s\), the Born amplitude in units of \(a\) is \(2/(q^2+s^2)\). Here \(s=q_sa\), and the momentum transfer obeys \(q^2=2\kappa^2w\) with \(w=1-\cos\theta\). Put \(\beta=4\kappa^2/s^2\) and substitute \(y=2\kappa^2w/s^2\):

\[
\frac{\sigma_I}{a^2}=2\pi\int_0^2\frac{4w\,dw}{(2\kappa^2w+s^2)^2}
=\frac{2\pi}{\kappa^4}\int_0^{\beta}\frac{y\,dy}{(1+y)^2}
=\frac{2\pi}{\kappa^4}\left[\ln(1+\beta)-\frac{\beta}{1+\beta}\right].
\]

The screening follows from \(q_s^2=e^2n/(\varepsilon k_BT)\). Adding this rate to Erginsoy's at each energy before averaging gives 461 cm²/Vs without acceptors and 283 cm²/Vs with them. Counting the negative donors would lower the first figure to about 420–440, depending on whether the charged donors also screen. In this estimate, charged centres numbering 2% of the neutral donors remove about 40% of the mobility. The estimate is rough for two reasons. The Born approximation overestimates the scattering of such slow electrons: exact phase shifts for the same screened potential, attractive for donors and repulsive for acceptors, give about 330 instead of 283 cm²/Vs, a loss of about 30%. And with the acceptors present, free electrons are so few that \(1/q_s\approx140\) nm exceeds the mean spacing of the charged centres, about 37 nm, so these do not act as separately screened charges. Electrons redistributing among the donors add screening, left out here. Counting it in \(q_s\) would raise 283 to about 365 cm²/Vs in the same Born estimate, and to about 425 cm²/Vs with exact phase shifts, a loss of only about 11%. The 40% loss is therefore probably too large. The figures show that a few charged centres can lower the mobility, but they do not fix by how much.

**Temperature.** At 300 K, the same balance without acceptors puts roughly \(5\times10^{17}\ \mathrm{cm^{-3}}\) ionized donors beside \(10^{18}\ \mathrm{cm^{-3}}\) neutral ones. It ignores the donors' excited levels, which lower this number (the second level alone to about \(4\times10^{17}\)), and the screening of the donor potential by so many free electrons, which weakens the binding and raises it (to about \(10^{18}\) in a screened-Coulomb estimate). Only the order of magnitude is fixed. Temperature-independent neutral scattering does not mean a temperature-independent total mobility.

**A real material.** GaN has, roughly, \(m=0.2\,m_e\) and \(\varepsilon_r=9.5\), so the mass in the problem is somewhat high for it. With the GaN values the formula gives about 300 cm²/Vs at the same \(N\), but the donor radius grows to 2.5 nm. Then \(N^{1/3}a=0.251\), at the rough Mott value 0.25 where donor states merge and separate neutral atoms cease to be a sound picture; the problem's parameters give 0.159. Real films can also contain charged centres, which lower the mobility further by an amount that the rough estimate above does not fix. At room temperature optical phonons enter too: for a rough GaN phonon energy of 90 meV, their occupation rises from \(8.5\times10^{-10}\) at 50 K to 0.032 at 300 K. At low temperature, conduction among the donors themselves, by hopping or in an impurity band, can compete with the few free electrons and is left out. In an amorphous film, band tails and structural disorder come in addition and are not sized here. The value of 480 cm²/Vs is therefore the neutral-donor contribution within this model, not a prediction of a film's measured mobility.

The numerical output below lists the remaining values.

## Values computed for the example and the checks

```
band mass: 0.30 free masses
dielectric constant: 9.0
neutral donor density: 1.00e+18 cm^-3
donor radius a: 1.5875 nm
donor binding energy: 50.39 meV
lifetime tau: 81.62 fs
Erginsoy mobility: 478.5 cm2/Vs = 0.04785 m2/Vs
same by Boltzmann quadrature: 478.5 cm2/Vs
Hall factor, constant tau: 1.0000
density for 480 cm2/Vs: 9.9687e+17 cm^-3
static exchange: ka, k*sigma/a s-wave, k*sigma/a transport
  0.05  11.93  11.93
  0.10  19.54  19.59
  0.15  22.85  23.08
  0.20  23.72  24.31
  0.25  23.52  24.64
  0.30  22.87  24.65
  0.40  21.12  24.24
  0.50  19.15  23.00
  0.60  17.11  20.82
  0.70  15.10  18.07
  0.80  13.20  15.23
max/min of sigma, ka 0.2-0.5: 3.10
max/min of k*sigma, ka 0.2-0.5: 1.24
static-exchange mobility 20 K: 397 cm2/Vs
static-exchange mobility 50 K: 420 cm2/Vs
static-exchange Hall factor 20 K: 1.004
static-exchange Hall factor 50 K: 1.015
N^(1/3) a: 0.159 (rough Mott value 0.25)
thermal energy kT at 50 K: 4.31 meV
ka at energy 1.5 kT, 50 K: 0.358
mean free path at 1.5 kT, 50 K: 7.10 nm
k times mean free path, 50 K: 1.60
collision broadening hbar/tau: 8.06 meV
ionized donors, no acceptors, 50 K: 1.08e+15 cm^-3
ionized donors, no acceptors, 100 K: 3.38e+16 cm^-3
ionized donors, no acceptors, 300 K: 5.42e+17 cm^-3
n/Nc at 50 K: 3.85e-03
n/Nc at 300 K: 0.131
n with 1e16 cm^-3 acceptors, 50 K: 1.16e+14 cm^-3
mobility with ions, no acceptors, 50 K: 461 cm2/Vs
mobility with ions, 1e16 acceptors, 50 K: 283 cm2/Vs
rough GaN input: mass 0.2, dielectric 9.5
rough GaN donor radius: 2.51 nm
rough GaN Erginsoy mobility: 302 cm2/Vs
rough GaN N^(1/3) a: 0.251
rough GaN phonon energy: 90 meV
phonon occupation at 50 K: 8.5e-10
phonon occupation at 300 K: 0.032
```
